**Thermal level of a hole-trapping acceptor from its two optical energies**

**Premises**

A Li acceptor on a Zn site in ZnO is modelled with two states. The lower state is Li⁻. The upper state is Li⁰, which holds a trapped hole, plus an electron at the conduction-band minimum E_c that does not interact with it. Both energies are parabolas along one mass-weighted coordinate q:

V₀(q) = k₀q²/2
V₁(q) = E_th + k₁(q − Q)²/2

Here k₀, k₁ > 0 and Q > 0. With mass weighting, k₀ = ω₀² and k₁ = ω₁². E_th is the separation of the two minima, without zero-point energy. E_abs and E_em are the vertical separations V₁ − V₀ at the minimum of the lower and of the upper state.

**Statement**

(1) E_abs = E_th + k₁Q²/2 and E_em = E_th − k₀Q²/2, hence E_em < E_th < E_abs.

(2) With w = k₀/(k₀ + k₁) and Δ = E_abs − E_em,
E_th = wE_abs + (1 − w)E_em and Q² = 2Δ/(k₀ + k₁).

(3) The Huang–Rhys factors, defined as relaxation energy over vibrational quantum on each curve, are
S₀ = wΔ/ħω₀ and S₁ = (1 − w)Δ/ħω₁.
For equal curvatures both equal S, and the Stokes shift is Δ = 2Sħω.

(4) The thermal charge transition level is ε(0/−) = E_c − E_th.

(5) Let the four readings have small independent errors with standard uncertainties u, and let r₀ = u(ħω₀)/ħω₀ and r₁ = u(ħω₁)/ħω₁. To first order,

u²(E_th) = w²u²(E_abs) + (1 − w)²u²(E_em) + [2w(1 − w)Δ]²(r₀² + r₁²)
[u(Q)/Q]² = [u(Δ)/2Δ]² + w²r₀² + (1 − w)²r₁²
[u(S₀)/S₀]² = [u(Δ)/Δ]² + (1 − 2w)²r₀² + 4(1 − w)²r₁²
[u(S₁)/S₁]² = [u(Δ)/Δ]² + 4w²r₀² + (1 − 2w)²r₁²

where u²(Δ) = u²(E_abs) + u²(E_em).

**Problem**

The following rounded readings are made for this exercise.

| Reading | Value | Standard uncertainty |
|---|---|---|
| E_abs | 3.05 eV | 0.03 eV |
| E_em | 2.05 eV | 0.02 eV |
| ħω₀ (Li⁻) | 36 meV | 2 meV |
| ħω₁ (Li⁰) | 32 meV | 2 meV |

The band gap is 3.44 eV (compiled value, Miglio 2020). It is taken to apply under the conditions of the readings and is held fixed in the error calculation. Find E_th, the level above the valence-band maximum E_v, Q, S₀ and S₁.

**Solution**

The optical energies alone place ε(0/−) between 0.39 and 1.39 eV above E_v. They cannot narrow this interval, because w takes every value between 0 and 1 as k₀/k₁ varies.

The vibrational energies fix w = ω₀²/(ω₀² + ω₁²) = 0.559. With Δ = 1.00 eV, the formulas give:

| Inferred quantity | Value | Standard uncertainty |
|---|---|---|
| E_th | 2.61 eV | 0.05 eV |
| ε(0/−) − E_v | 0.83 eV | 0.05 eV |
| Q | 1.90 amu^(1/2) Å | 0.09 amu^(1/2) Å |
| S₀ | 15.5 | 1.0 |
| S₁ | 13.8 | 1.0 |

The vibrational readings contribute more to u²(E_th) than the optical ones. Assuming equal curvatures would put E_th at the midpoint, 2.55 eV. This is lower than the inferred value by 0.06 eV, which exceeds u(E_th).

**Proof of the energy relations**

At q = 0, V₀ = 0 and V₁ = E_th + k₁Q²/2. At q = Q, V₁ = E_th and V₀ = k₀Q²/2. The differences V₁ − V₀ are the two energies in (1), and the positive force constants give the inequalities.

Subtracting the energies gives Δ = (k₀ + k₁)Q²/2, hence Q². Multiplying E_abs by k₀ and E_em by k₁ and adding cancels the terms in Q²; division by k₀ + k₁ gives E_th.

After emission the lattice relaxes on the lower curve by k₀Q²/2 = wΔ. After absorption it relaxes on the upper curve by k₁Q²/2 = (1 − w)Δ. Division by the respective quantum gives (3). For equal curvatures w = 1/2, so S = Δ/2ħω.

For (4), let U(0) and U(−) be the relaxed total energies of the two charge states. At Fermi energy E_F their formation energies differ by U(0) − U(−) + E_F. This vanishes at E_F = ε(0/−) = U(−) − U(0). Since E_th = U(0) + E_c − U(−), it follows that E_th = E_c − ε(0/−). Subtracting E_th from the gap therefore gives the level above E_v.

**Proof of the error relations**

Differentiating w = ω₀²/(ω₀² + ω₁²) gives

δw = 2w(1 − w)(δω₀/ω₀ − δω₁/ω₁).

Therefore

δE_th = w δE_abs + (1 − w) δE_em + 2w(1 − w)Δ(δω₀/ω₀ − δω₁/ω₁).

A common relative error of both vibrational energies thus cancels from E_th. The logarithmic differentials of the other results are

δQ/Q = δΔ/2Δ − w δω₀/ω₀ − (1 − w) δω₁/ω₁
δS₀/S₀ = δΔ/Δ + (1 − 2w) δω₀/ω₀ − 2(1 − w) δω₁/ω₁
δS₁/S₁ = δΔ/Δ − 2w δω₀/ω₀ − (1 − 2w) δω₁/ω₁

For independent errors the mean products of different errors vanish. Squaring and averaging these four differentials gives (5).